# Savage-Dickey Bayes factor for a two-sigma composition offset in TaN: a numerical check

```python
"""
Result under test: for a reading d = delta + Gaussian error (sd sigma),
with M0: delta = 0 and M1: delta ~ Normal(0, tau^2), the Bayes factor is
  B01 = p(d|M0)/p(d|M1) = p(delta=0|d,M1)/p(delta=0|M1)
      = sqrt(1+k^2) * exp(-(z^2/2) * k^2/(1+k^2)),
where z = d/sigma and k = tau/sigma. For z = 2, k = 10 it is near 1.4.
delta is the offset of the nitrogen fraction N/(N+Ta) of a TaN film from
its nominal value. Offsets and widths are in at.%, densities in 1/at.%.
"""
import numpy as np
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.stats import norm, t as student


def bayes_factor(z, k):
    return np.sqrt(1 + k**2) * np.exp(-0.5 * z**2 * k**2 / (1 + k**2))


def evidence_m1(d, sigma, tau, low=-np.inf, high=np.inf):
    """Integral of likelihood times Gaussian prior, between given limits."""
    a, b = max(low, d - 12 * sigma), min(high, d + 12 * sigma)
    value, _ = quad(lambda x: norm.pdf(d, x, sigma) * norm.pdf(x, 0, tau),
                    a, b, points=[0.0, d], epsabs=1e-13, epsrel=1e-10,
                    limit=300)
    return value


def integrated_factor(d, sigma, tau):
    return norm.pdf(d, 0, sigma) / evidence_m1(d, sigma, tau)


# Assumed example values for a sputtered TaN film
nominal = 50.0
reading = 51.0
sigma = 0.5
tau = 5.0
d = reading - nominal
z, k = d / sigma, tau / sigma

# Closed formula against integrated evidences
for z_test in (0.5, 1.0, 2.0, 3.5):
    for k_test in (0.5, 2.0, 10.0, 40.0):
        direct = integrated_factor(z_test * sigma, sigma, k_test * sigma)
        assert abs(direct / bayes_factor(z_test, k_test) - 1) < 1e-6
b01 = bayes_factor(z, k)
assert abs(b01 - 1.4) < 0.05

# Posterior mean and width against a grid; ordinates at zero
post_mean = d * tau**2 / (sigma**2 + tau**2)
post_sd = sigma * tau / np.hypot(sigma, tau)
grid = np.linspace(d - 6, d + 6, 6001)
weight = norm.pdf(d, grid, sigma) * norm.pdf(grid, 0, tau)
weight /= weight.sum()
grid_mean = np.sum(weight * grid)
grid_sd = np.sqrt(np.sum(weight * (grid - grid_mean)**2))
assert abs(grid_mean - post_mean) < 1e-7
assert abs(grid_sd - post_sd) < 1e-7
prior_zero = norm.pdf(0, 0, tau)
post_zero = norm.pdf(0, post_mean, post_sd)
ev0 = norm.pdf(d, 0, sigma)
ev1 = evidence_m1(d, sigma, tau)
assert abs((post_zero / prior_zero) / (ev0 / ev1) - 1) < 1e-6

# Simulation: keep simulated films whose reading is close to d.
# Tolerances cover counting noise and the finite window widths.
rng = np.random.default_rng(12345)
draws = 10_000_000
offsets = rng.normal(0, tau, draws)
errors = rng.normal(0, sigma, draws)
kept = np.abs(offsets + errors - d) < 0.05
count_m0 = np.count_nonzero(np.abs(errors - d) < 0.05)
count_m1 = np.count_nonzero(kept)
sim_evidence = count_m0 / count_m1
near_zero = np.abs(offsets) < 0.1
sim_savage = np.mean(near_zero[kept]) / np.mean(near_zero)
assert abs(sim_evidence / b01 - 1) < 0.03
assert abs(sim_savage / b01 - 1) < 0.12
del offsets, errors, kept, near_zero

# Break-even reading and most unfavourable prior width
z_even = np.sqrt((1 + 1 / k**2) * np.log(1 + k**2))
assert abs(integrated_factor(z_even * sigma, sigma, tau) - 1) < 1e-6
search = minimize_scalar(lambda q: integrated_factor(d, sigma, q * sigma),
                         bounds=(0.3, 10), method="bounded")
k_min = np.sqrt(z**2 - 1)
b_min = z * np.exp(-(z**2 - 1) / 2)
assert abs(search.x - k_min) < 1e-3
assert abs(search.fun - b_min) < 1e-6
k_even = brentq(lambda q: integrated_factor(d, sigma, q * sigma) - 1, 3, 20)
assert abs(bayes_factor(z, k_even) - 1) < 1e-6

# Neglected effect 1: calibration offset common to both models
u_cal = 0.3
cal = np.arange(-3, 3.001, 0.02)
off = np.arange(-50, 50.001, 0.02)
cal_weight = norm.pdf(cal, 0, u_cal) * 0.02
like = norm.pdf(d - off[:, None] - cal[None, :], 0, sigma) @ cal_weight
cal_m1 = np.sum(like * norm.pdf(off, 0, tau)) * 0.02
cal_m0 = np.sum(norm.pdf(d - cal, 0, sigma) * cal_weight)
b_cal = cal_m0 / cal_m1
sigma_total = np.hypot(sigma, u_cal)
assert abs(b_cal / bayes_factor(d / sigma_total, tau / sigma_total) - 1) < 1e-6

# Neglected effect 2: fixed bias that should have been subtracted
bias = 0.2
b_high = integrated_factor(d - bias, sigma, tau)
b_low = integrated_factor(d + bias, sigma, tau)
assert b_low < 1 < b_high

# Neglected effect 3: standard error sigma estimated from n readings;
# the unknown single-reading sd s has prior 1/s in both models
n = 10
log_s = np.linspace(np.log(0.1), np.log(2000), 1200)
s = np.exp(log_s)
off_t = np.linspace(-50, 50, 2001)


def likelihood_unknown_sd(x):
    squares = (n - 1) * n * sigma**2 + n * (d - x)**2
    return np.sum(s**(-n) * np.exp(-squares / (2 * s**2)))


like_t = np.array([likelihood_unknown_sd(x) for x in off_t])
step_t = off_t[1] - off_t[0]
b_student = (likelihood_unknown_sd(0.0)
             / (np.sum(like_t * norm.pdf(off_t, 0, tau)) * step_t))
ev_t, _ = quad(lambda x: student.pdf((d - x) / sigma, n - 1)
               * norm.pdf(x, 0, tau), -50, 50, points=[0, d], limit=300)
assert abs(b_student / (student.pdf(z, n - 1) / ev_t) - 1) < 1e-4

# Neglected effect 4: prior limited to compositions from Ta2N to Ta3N5
low, high = 100 / 3 - nominal, 100 * 5 / 8 - nominal
prior_mass = norm.cdf(high, 0, tau) - norm.cdf(low, 0, tau)
post_mass = (norm.cdf(high, post_mean, post_sd)
             - norm.cdf(low, post_mean, post_sd))
b_cut = ev0 / (evidence_m1(d, sigma, tau, low, high) / prior_mass)
assert abs(b_cut / (b01 * prior_mass / post_mass) - 1) < 1e-6

print(f"nominal nitrogen fraction: {nominal:.1f} at.%")
print(f"measured nitrogen fraction: {reading:.1f} at.%")
print(f"measured N/Ta atomic ratio: {reading / (100 - reading):.3f}")
print(f"offset d: {d:.2f} at.%")
print(f"measurement error sigma: {sigma:.2f} at.%")
print(f"prior width tau: {tau:.2f} at.%")
print(f"z = d/sigma: {z:.2f} (no unit)")
print(f"k = tau/sigma: {k:.2f} (no unit)")
print(f"posterior mean: {post_mean:.4f} at.%")
print(f"posterior standard deviation: {post_sd:.4f} at.%")
print(f"prior density at zero: {prior_zero:.5f} per at.%")
print(f"posterior density at zero: {post_zero:.5f} per at.%")
print(f"evidence of M0: {ev0:.5f} per at.%")
print(f"evidence of M1, integrated: {ev1:.5f} per at.%")
print(f"width factor sqrt(1+k^2): {np.sqrt(1 + k**2):.4f} (no unit)")
print(f"misfit factor: {b01 / np.sqrt(1 + k**2):.5f} (no unit)")
print(f"Bayes factor B01: {b01:.4f} (no unit)")
print(f"inverse factor B10: {1 / b01:.4f} (no unit)")
print(f"wide-prior approximation: {k * np.exp(-z**2 / 2):.4f} (no unit)")
print(f"P(M0|d) for even prior odds: {b01 / (1 + b01):.4f} (no unit)")
print(f"two-sided p-value: {2 * norm.sf(z):.4f} (no unit)")
print(f"simulated evidence ratio: {sim_evidence:.3f} (no unit)")
print(f"simulated Savage-Dickey ratio: {sim_savage:.2f} (no unit)")
print(f"break-even |z| at this k: {z_even:.3f} (no unit)")
print(f"break-even k at this z: {k_even:.3f} (no unit)")
print(f"break-even prior width: {k_even * sigma:.2f} at.%")
print(f"k of smallest B01: {k_min:.3f} (no unit)")
print(f"smallest B01 over k: {b_min:.4f} (no unit)")
for k_show in (5, 20, 100):
    b_show = integrated_factor(d, sigma, k_show * sigma)
    print(f"B01 for unbounded Gaussian prior, k = {k_show}: {b_show:.3f} (no unit)")
print(f"calibration uncertainty: {u_cal:.2f} at.%")
print(f"total error with calibration: {sigma_total:.3f} at.%")
print(f"z with total error: {d / sigma_total:.3f} (no unit)")
print(f"B01 with calibration: {b_cal:.3f} (no unit)")
print(f"size of possible bias: {bias:.2f} at.%")
print(f"B01 if reading is too high by it: {b_high:.3f} (no unit)")
print(f"B01 if reading is too low by it: {b_low:.3f} (no unit)")
print(f"number of readings, unknown scatter: {n} (count)")
print(f"B01 with Student likelihood: {b_student:.3f} (no unit)")
print(f"lower composition limit, Ta2N: {low + nominal:.2f} at.%")
print(f"upper composition limit, Ta3N5: {high + nominal:.2f} at.%")
print(f"prior mass inside the limits: {prior_mass:.5f} (no unit)")
print(f"B01 with limited prior: {b_cut:.4f} (no unit)")
print("finished without a failed check")
```

Printed output:

```
nominal nitrogen fraction: 50.0 at.%
measured nitrogen fraction: 51.0 at.%
measured N/Ta atomic ratio: 1.041
offset d: 1.00 at.%
measurement error sigma: 0.50 at.%
prior width tau: 5.00 at.%
z = d/sigma: 2.00 (no unit)
k = tau/sigma: 10.00 (no unit)
posterior mean: 0.9901 at.%
posterior standard deviation: 0.4975 at.%
prior density at zero: 0.07979 per at.%
posterior density at zero: 0.11069 per at.%
evidence of M0: 0.10798 per at.%
evidence of M1, integrated: 0.07784 per at.%
width factor sqrt(1+k^2): 10.0499 (no unit)
misfit factor: 0.13804 (no unit)
Bayes factor B01: 1.3873 (no unit)
inverse factor B10: 0.7208 (no unit)
wide-prior approximation: 1.3534 (no unit)
P(M0|d) for even prior odds: 0.5811 (no unit)
two-sided p-value: 0.0455 (no unit)
simulated evidence ratio: 1.388 (no unit)
simulated Savage-Dickey ratio: 1.45 (no unit)
break-even |z| at this k: 2.159 (no unit)
break-even k at this z: 7.031 (no unit)
break-even prior width: 3.52 at.%
k of smallest B01: 1.732 (no unit)
smallest B01 over k: 0.4463 (no unit)
B01 for unbounded Gaussian prior, k = 5: 0.745 (no unit)
B01 for unbounded Gaussian prior, k = 20: 2.724 (no unit)
B01 for unbounded Gaussian prior, k = 100: 13.537 (no unit)
calibration uncertainty: 0.30 at.%
total error with calibration: 0.583 at.%
z with total error: 1.715 (no unit)
B01 with calibration: 2.023 (no unit)
size of possible bias: 0.20 at.%
B01 if reading is too high by it: 2.830 (no unit)
B01 if reading is too low by it: 0.580 (no unit)
number of readings, unknown scatter: 10 (count)
B01 with Student likelihood: 1.588 (no unit)
lower composition limit, Ta2N: 33.33 at.%
upper composition limit, Ta3N5: 62.50 at.%
prior mass inside the limits: 0.99336 (no unit)
B01 with limited prior: 1.3781 (no unit)
finished without a failed check
```
